Dear Marta,

If your reaction meets the premises below, a noise-free isotope-switch curve determines how the rate constants are distributed over the working surface intermediates. Its area gives their mean, its initial slope and area together give their relative spread, and a Laplace inversion gives the whole distribution. With noise, the inversion has a finite resolution. Here is the derivation, followed by a Temkin-type example on a model iron surface.

## Premises

1. The reaction is at steady state, with $N$ surface intermediates, each holding one atom of the traced element. Until $t=0$ all of them are labelled. At $t=0$ an unlabelled feed replaces the labelled one at once, while flows, temperature and coverages stay the same.
2. The intermediates form parallel pools that do not exchange with one another. In the pool with rate constant $k>0$, each intermediate has the probability $k\,dt$ of leaving as product during $dt$, whatever its age or isotope. There is no other exit.
3. Each product molecule carries one traced atom, reaches the detector without delay and does not return to the surface.
4. The fraction of intermediates with rate constants between $k$ and $k+dk$ is $f(k)\,dk$, with $\int_0^\infty f\,dk=1$. Averages are $\langle k^n\rangle=\int_0^\infty k^n f\,dk$, and $\langle k\rangle$ and $\langle k^2\rangle$ are finite.

Note that $f$ counts intermediates, not sites. If $s(k)$ is the density of sites and $\theta(k)$ their steady coverage, then $f\propto\theta s$. The site distribution therefore follows from $f$ once $\theta(k)$ is known, and it equals $f$ after normalisation if $\theta$ is the same for all pools.

## The transient and its two simplest readings

After the switch no label enters a pool. Its labelled population $n(k,t)\,dk$ obeys

$$\frac{\partial n}{\partial t}=-k\,n,\qquad n(k,0)=N f(k),\qquad\text{so}\qquad n(k,t)=N f(k)\,e^{-kt}.$$

Labelled product forms at the rate $\int k\,n\,dk$, and all product at the constant rate $N\langle k\rangle$. The labelled fraction of the product is their ratio:

$$F(t)=\frac{\int_0^\infty k f(k)\,e^{-kt}\,dk}{\int_0^\infty k f(k)\,dk}.$$

**Area.** The integrand is non-negative, so the order of integration may be exchanged (Tonelli). Since $\int_0^\infty k e^{-kt}dt=1$ for every $k>0$,

$$\tau\equiv\int_0^\infty F\,dt=\frac{\int_0^\infty f\,dk}{\langle k\rangle}=\frac1{\langle k\rangle}.$$

**Initial slope.** Because $(1-e^{-kt})/t\le k$ and $\langle k^2\rangle$ is finite, dominated convergence allows differentiation under the integral at $t=0^+$. This gives $-F'(0)=\langle k^2\rangle/\langle k\rangle$, and hence

$$-\tau F'(0)=\frac{\langle k^2\rangle}{\langle k\rangle^2}=1+\mathrm{CV}^2,\qquad \mathrm{CV}^2=\frac{\langle k^2\rangle-\langle k\rangle^2}{\langle k\rangle^2}.$$

The product $-\tau F'(0)$ equals 1 if all intermediates share one rate constant, and exceeds 1 otherwise.

## The inversion

Define $g(k)=k f(k)/\langle k\rangle$, the share of the product rate per unit $k$. Then

$$F(t)=\int_0^\infty g(k)\,e^{-kt}\,dk,\qquad f(k)=\frac{g(k)}{\tau k}.$$

So $F$ is the Laplace transform of $g$. I now assume that $\int_0^\infty g^2\,dk$ is finite.

Choose any reference rate constant $k_0$ and set

$$x=\ln\frac{k}{k_0},\quad y=-\ln(k_0t),\quad u(x)=e^{x/2}\,k_0\,g(k),\quad v(y)=e^{-y/2}F(t).$$

With $kt=e^{x-y}$ and $dk=k_0e^x\,dx$, the transform becomes a convolution:

$$v(y)=\int_{-\infty}^{\infty}K(y-x)\,u(x)\,dx,\qquad K(z)=e^{-z/2}\exp(-e^{-z}).$$

The weights preserve the norms up to a common factor: $\int u^2dx=k_0\int g^2dk$ and $\int v^2dy=k_0\int F^2dt$.

I use the Fourier convention $\hat u(\omega)=\int u(x)\,e^{-i\omega x}dx$. The kernel $K$ is integrable and $u$ is square-integrable, so the convolution theorem gives $\hat v=\hat K\hat u$. Substituting $q=e^{-z}$,

$$\hat K(\omega)=\int_0^\infty q^{-1/2+i\omega}e^{-q}\,dq=\Gamma\!\left(\tfrac12+i\omega\right).$$

The reflection formula $\Gamma(a)\Gamma(1-a)=\pi/\sin\pi a$, taken at $a=\tfrac12+i\omega$, gives the modulus:

$$\sigma(\omega)=\left|\Gamma\!\left(\tfrac12+i\omega\right)\right|=\sqrt{\frac{\pi}{\cosh\pi\omega}}.$$

The Laplace transform thus multiplies each Fourier component in $\ln k$ by a factor of modulus $\sigma(\omega)$. These are its singular values, and they form a continuum. None is zero at finite $\omega$, so noise-free data fix $\hat u=\hat v/\Gamma(\tfrac12+i\omega)$, and with it $g$ and $f$.

## What noise does

Let noise add $\eta(y)$ to $v(y)$. The inversion then returns $\hat u+\hat\eta/\Gamma(\tfrac12+i\omega)$. Consider a component of $u$ whose amplitude is $S$ times that of the noise at the same frequency, $|\hat u|=S|\hat\eta|$. I call it recoverable if its error is smaller than the component itself:

$$S\,\sigma(\omega)>1\quad\Longleftrightarrow\quad\cosh\pi\omega<\pi S^2.$$

For $\pi S^2>1$ this holds up to the frequency

$$\omega_c=\frac1\pi\operatorname{arcosh}(\pi S^2).$$

Taking half a period as the resolution width in $\ln k$,

$$\delta=\frac{\pi}{\omega_c}=\frac{\pi^2}{\operatorname{arcosh}(\pi S^2)}.$$

Since $\operatorname{arcosh}a=\ln\!\left(a+\sqrt{a^2-1}\right)$, the difference between $\omega_c$ and $\ln(2\pi S^2)/\pi$ vanishes as $S\to\infty$. The frequency limit therefore grows as the logarithm of the signal-to-noise ratio, and $\delta$ shrinks as the inverse of that logarithm.

## Uniform spread of activation energy

Let every pool obey $k=\nu e^{-E/RT}$ with a common prefactor $\nu$. Let the intermediates be spread uniformly in $E$ from $E_{\min}$ to $E_{\min}+\Delta E$. With $b=\Delta E/RT$, the rate constants run from $k_{\min}=k_{\max}e^{-b}$ to $k_{\max}=\nu e^{-E_{\min}/RT}$. From $|dE/dk|=RT/k$,

$$f(k)=\frac1{\Delta E}\left|\frac{dE}{dk}\right|=\frac1{b\,k}\qquad(k_{\min}<k<k_{\max}).$$

The moments are

$$\langle k\rangle=\frac{k_{\max}-k_{\min}}{b},\qquad \langle k^2\rangle=\frac{k_{\max}^2-k_{\min}^2}{2b}.$$

They give

$$\tau=\frac{b}{k_{\max}-k_{\min}},\qquad -\tau F'(0)=\frac b2\,\frac{k_{\max}+k_{\min}}{k_{\max}-k_{\min}}=\frac b2\coth\frac b2.$$

Here $g=1/(k_{\max}-k_{\min})$ is constant between the two limits, so the transient is

$$F(t)=\frac{e^{-k_{\min}t}-e^{-k_{\max}t}}{(k_{\max}-k_{\min})\,t}.$$

A flat $g$ is thus the signature of the uniform energy spread.

## Numbers for a model iron surface

Take a model iron surface at 700 K on which adsorbed nitrogen atoms are hydrogenated to ammonia. The hydrogen coverage is constant, so the release is taken as first order in nitrogen, and the feed switches from $^{15}\mathrm{N}_2$ to $^{14}\mathrm{N}_2$. I assume $\nu=$ 10¹³ s⁻¹, $E_{\min}=$ 180 kJ/mol and $\Delta E=$ 20 kJ/mol. The results belong to this model.

| Quantity | Value |
|---|---|
| $b$ | 3.44 |
| $k_{\max}$ | 0.370 s⁻¹ |
| $k_{\min}$ | 0.0119 s⁻¹ |
| $\tau$ | 9.59 s |
| $-\tau F'(0)$ | 1.83 |
| $\mathrm{CV}$ | 0.912 |
| $F(\tau)$ | 0.251 |

A single pool with the same $\tau$ would give $-\tau F'(0)=1$ and $F(\tau)=e^{-1}=$ 0.368. The distributed surface starts with a steeper fall and has less label left in its product at $t=\tau$.

For the inversion, assume a component of $u$ with $S=$ 100. Then $\omega_c=$ 3.52 and $\delta=$ 0.893. Since $E=RT\ln(\nu/k)$, this corresponds to an energy width $RT\delta=$ 5.20 kJ/mol, and the assumed spread spans 3.85 such widths. Raising $S$ to 1000 narrows the width to 3.67 kJ/mol: a tenfold gain in signal-to-noise ratio improves the energy resolution by less than a factor of two.

Jonas